# Bias reversal of the damping-like torque in a magnetic tunnel junction

**Q.** I raise the bias on a tunnel junction at fixed polarity. The charge current keeps its direction and grows. Can the damping-like torque on the free layer nevertheless change sign?

**A.** Yes, for suitable bands and barriers. The torque measures a difference between two spin currents, and that difference can vanish while every current contributing to it still flows the same way.

Let $L$ be the fixed magnet and $R$ the free one, with unit vectors $\mathbf m_L,\mathbf m_R$ along their majority spins and an angle $\theta$ between them. With $e>0$, I define the bias by $\mu_L-\mu_R=eV$, so electrons flow from $L$ to $R$ for $V>0$. Currents are particle currents per area times $e$, positive from $L$ to $R$. A spin current $\mathbf Q$ in these units carries angular momentum $(\hbar/2e)\mathbf Q$.

I assume elastic, spin-conserving, weak tunnelling, and a free layer that absorbs all transverse spin.

**Q.** How do you get a torque from longitudinal spin currents? The torque is transverse.

**A.** There are two magnetization axes, and what is longitudinal for one is partly transverse for the other. Write

$$\mathbf m_L=\cos\theta\,\mathbf m_R+\sin\theta\,\mathbf e,\qquad \mathbf e\perp\mathbf m_R .$$

The barrier has no exchange field, so the steady spin current is the same throughout it:

$$\mathbf Q=Q_R\mathbf m_R+T\mathbf e+Q_y\,\mathbf m_R\times\mathbf e .$$

$R$ absorbs the last two terms. The $T$ term is the damping-like torque, because

$$\mathbf m_R\times(\mathbf m_L\times\mathbf m_R)=\mathbf m_L-\cos\theta\,\mathbf m_R=\sin\theta\,\mathbf e .$$

Positive $T$ turns $\mathbf m_R$ towards $\mathbf m_L$. The $Q_y$ term is the field-like torque, which I leave aside.

Projecting $\mathbf Q$ on $\mathbf m_L$ gives $Q_L=Q_R\cos\theta+T\sin\theta$, hence

$$T\sin\theta=Q_L-Q_R\cos\theta .$$

The exchange field in each magnet exerts no torque along its own axis. Therefore $Q_L$ and $Q_R$ can be counted deep inside the magnets, where electrons are simply majority ($+$) or minority ($-$).

At equilibrium $T$ vanishes. With both magnetizations in the $xz$ plane, and without spin-orbit coupling or an orbital magnetic field, the Hamiltonian is real. Its eigenfunctions can then be chosen real, and $\mathrm{Im}(\psi^\dagger\sigma_{x,z}\partial_x\psi)=0$. This holds at each energy, so the in-plane spin current is driven by the difference of the two Fermi functions.

**Q.** Now count the electrons.

**A.** Let $J_{ss'}$ be the current between spin $s$ of $L$ and spin $s'$ of $R$, before the spin overlap is included. $J_{++},J_{--}$ are the channels of the parallel state (P), and $J_{+-},J_{-+}$ those of the antiparallel state (AP). At lowest order in tunnelling, the overlaps weight the first pair by $c^2=\cos^2(\theta/2)$ and the second by $s^2=\sin^2(\theta/2)$.

I measure both longitudinal spin currents along $\mathbf m_R$:

$$Q_P=J_{++}-J_{--},\qquad Q_{AP}=J_{-+}-J_{+-}.$$

Counting by the spin in $R$, and then by the spin in $L$, gives

$$Q_R=c^2Q_P+s^2Q_{AP},\qquad Q_L=c^2Q_P-s^2Q_{AP}.$$

The sign differs because a minority electron of $L$ becomes a majority electron of $R$ in the AP state. Insert both:

$$T\sin\theta=c^2(1-\cos\theta)Q_P-s^2(1+\cos\theta)Q_{AP}.$$

Since $1-\cos\theta=2s^2$, $1+\cos\theta=2c^2$ and $4s^2c^2=\sin^2\theta$,

$$T=\tau\sin\theta,\qquad \tau=\tfrac12\,(Q_P-Q_{AP}).$$

The torque per area is $(\hbar/2e)\,\tau\,\mathbf m_R\times(\mathbf m_L\times\mathbf m_R)$, and it reverses where $Q_P$ and $Q_{AP}$ cross.

The charge current is $c^2(J_{++}+J_{--})+s^2(J_{+-}+J_{-+})$. Each $J_{ss'}$ is a non-negative transmission integrated with $f_L-f_R$, which has the sign of $V$ throughout the bias window. The sum cannot change sign at fixed polarity.

**Q.** How good is the lowest-order angular law?

**A.** I compared it with full spinor scattering for the junction described below, at $V=-0.3$ V and angles of 30, 75, 90 and 140 degrees. The comparison covered charge current, $Q_R$ and $T$. The largest error, relative to the charge current at the same angle, was $2.5\times10^{-5}$ for a 1.2 nm barrier and $5\times10^{-7}$ for 1.8 nm. It falls with thickness, as a correction from higher orders in tunnelling should.

**Q.** Why should $Q_P$ and $Q_{AP}$ depend differently on bias?

**A.** Take identical magnets and a barrier that is symmetric at zero bias. Exchanging the electrodes then gives $J_{ss'}(-V)=-J_{s's}(V)$. Consequently

$$Q_P(-V)=-J_{++}(V)+J_{--}(V)=-Q_P(V),$$

$$Q_{AP}(-V)=-J_{+-}(V)+J_{-+}(V)=Q_{AP}(V).$$

The P spin current is odd and the AP spin current is even. An AP junction is electronically asymmetric, with a majority band facing a minority band, and this permits the even term. At small bias, $\tau\simeq a_1V+a_2V^2$, where $a_1V$ comes from $Q_P/2$ and $a_2V^2$ from $-Q_{AP}/2$. This form has a second zero at $V=-a_1/a_2$, which is meaningful if higher powers are still small there.

At a given $|V|$, the torque can vanish for both polarities only if $Q_P$ and $Q_{AP}$ are both zero. Unequal magnets or an asymmetric barrier remove the parities, but not the crossing condition.

**Q.** Symmetry permits a crossing. What produces one?

**A.** Regroup the four currents:

$$Q_P-Q_{AP}=(J_{++}+J_{+-})-(J_{-+}+J_{--}).$$

The torque on $R$ compares the two spins of $L$, summed over the spins of $R$. We therefore need the tunnelling polarization of $L$.

Consider free-electron bands of mass $m$ and a barrier of mass $m_b$. A wave $e^{ikx}+\rho e^{-ikx}$ in $L$ meets a thick barrier, where it continues as a decaying wave with amplitude $A$ and logarithmic slope $-\kappa$. Continuity of $\psi$ and of $\psi'/\text{mass}$ gives

$$1+\rho=A,\qquad ik(1-\rho)=-\lambda A,\qquad \lambda=\kappa m/m_b .$$

Substituting $\rho=A-1$ yields $ik(2-A)=-\lambda A$, so $A=2ik/(ik-\lambda)$ and $|A|^2=4k^2/(k^2+\lambda^2)$. Dividing by the incident flux, proportional to $k$, leaves the spin-dependent factor

$$g=\frac{k}{k^2+\lambda^2}.$$

The rest of the path does not depend on the spin in $L$. With $k_\pm$ for the two spins,

$$g_+-g_-\propto k_+(k_-^2+\lambda^2)-k_-(k_+^2+\lambda^2)=(k_+-k_-)(\lambda^2-k_+k_-).$$

The sum $g_++g_-$ follows with plus signs, so

$$P_L=\frac{g_+-g_-}{g_++g_-}=\frac{k_+-k_-}{k_++k_-}\;\frac{\lambda^2-k_+k_-}{\lambda^2+k_+k_-}.$$

The factor $g$ peaks at $k=\lambda$. A majority electron with $k_+>\lambda$ can therefore couple less well than a slower minority electron. This happens, and $P_L$ is negative, when $k_+k_->\lambda^2$.

For $V<0$, electrons come from $R$ and enter $L$ at energies $0<E<e|V|$ above its Fermi level. The transmission is the same in both directions, so $P_L$ still applies. Higher $E$ increases $k_+k_-$ and lowers $\lambda^2$, and both changes push $P_L$ towards negative values. For $V>0$ the window lies below the Fermi level of $L$, where $P_L$ is more positive.

If the minority band of $L$ is closed throughout the window, then $J_{-+}=J_{--}=0$ and $\tau$ is half the sum of the remaining currents. No reversal occurs in that half-metallic case.

**Q.** Give me a case with numbers.

**A.** Take a barrier 1.2 nm thick and $\phi=1.0$ eV high, with $m_b=0.4\,m$. The Fermi level lies $\varepsilon_+=4.5$ eV and $\varepsilon_-=0.7$ eV above the two band bottoms. The temperature is zero, transverse momentum is conserved, and all transverse momenta are included. Currents are in $10^3$ A/cm², and $I_P=J_{++}+J_{--}$.

| $V$ (V) | $Q_P$ | $Q_{AP}$ | $\tau$ | $I_P$ |
|---|---|---|---|---|
| −0.8 | −640 | −846 | 103 | −2634 |
| −0.6 | −457 | −425 | −16 | −1700 |
| −0.2 | −141 | −41 | −50 | −477 |
| +0.2 | 141 | −41 | 91 | 477 |
| +0.8 | 640 | −846 | 743 | 2634 |

At $-0.2$ V, $\tau=\tfrac12(-141+41)=-50$: the torque pushes $R$ away from $\mathbf m_L$. At $-0.8$ V, $\tau=\tfrac12(-640+846)=103$: it pulls $R$ towards $\mathbf m_L$, as it does at positive bias. Between these voltages $Q_{AP}$ overtakes $Q_P$, while $Q_P$ itself never reverses.

The crossing is at $V=-0.64$ V, where both spin currents are $-4.91\times10^5$ A/cm². The currents from the two spins of $L$ balance there, in $10^6$ A/cm²:

$$J_{++}+J_{+-}=-1.174-0.653=-1.827,$$

$$J_{-+}+J_{--}=-1.145-0.682=-1.827.$$

All four have the same sign. The quadratic estimate is $-a_1/a_2=-(3.50/4.98)\ \text{V}=-0.70$ V, so higher powers move the zero by about 0.06 V.

A further 0.1 V gives $\tau=5.7\times10^4$ A/cm². Multiplication by $\hbar/2e$ turns this into a torque of $1.9\times10^{-4}$ erg/cm² at $\theta=90^\circ$.

**Q.** Does the reversal coincide with the energy where $P_L$ changes sign?

**A.** No. At normal incidence $k_\pm^2=2m(\varepsilon_\pm+E)/\hbar^2$ and $\lambda^2=(m/m_b)\,2m(\phi-E)/\hbar^2$. Setting $k_+k_-=\lambda^2$ and squaring gives

$$(\varepsilon_++E)(\varepsilon_-+E)=\left[(\phi-E)\,m/m_b\right]^2 .$$

With the example's values this becomes $5.25E^2-17.7E+3.10=0$ ($E$ in eV), whose relevant root is 0.19 eV. Scattering through the tilted barrier at the reversal voltage gives 0.24 eV. The formula ignores the tilt. For $V<0$ the barrier rises away from $L$, which steepens the decay and increases $\lambda$, so a higher energy is needed.

The torque reverses later, at 0.64 V, for two reasons. First, it averages over the window, and electrons below the sign-change energy still contribute positive $P_L$. With normal incidence alone, this would put the reversal at 0.35 V. Second, transverse motion favours positive $P_L$, since it reduces $k_\pm$ and increases $\kappa$ at fixed total energy. Including it moves the reversal from 0.35 V to 0.64 V.

The current-weighted average is $\langle P_L\rangle=2\tau/(I_P+I_{AP})$, where $I_{AP}=J_{+-}+J_{-+}$. From the numerical output it is $0.11$ at $-0.2$ V, $0.01$ at $-0.6$ V and $-0.04$ at $-0.8$ V.

**Q.** Should I expect this at 0.64 V in my own device?

**A.** Not at that particular voltage. The barrier values are roughly those of oxide memory junctions, but the low-bias magnetoresistance of 6.8 % is far below the values above 100 % reached with crystalline MgO barriers. Free-electron bands miss the symmetry filtering behind those values. The field at reversal, 5.3 MV/cm, is about half a rough breakdown field of 10 MV/cm.

Changing one ingredient at a time, with the others fixed, moves the reversal as follows:

- Barrier mass: $-0.88$ V for $0.3\,m$ and $-0.45$ V for $0.5\,m$.
- Image forces, crudely treated as a uniform 0.28 eV lowering of the barrier: $-0.36$ V. A barrier height fitted to measured currents may already contain part of this. The uniform lowering keeps the barrier edges sharp, whereas a real image potential rounds them, and the edges are where $\lambda$ is set. The outcome depends on how the divergence of the image potential at the edges is cut off. With permittivity 3 and the image planes 0.05 nm inside the metals, $\langle P_L\rangle$ is already negative at low bias and there is no reversal at $V<0$ below breakdown. With the planes 0.2 nm inside, the reversal survives at about $-0.25$ V. The quoted shift is therefore not a reliable correction.
- Screening in the electrodes, estimated to take about half of the voltage and included only through the potential profile of the barrier: $-0.75$ V.
- Thermal smearing of the Fermi functions at 300 K: $-0.63$ V.

Real junctions also tunnel inelastically at such bias, for instance by exciting magnons. This breaks the elastic, spin-conserving assumption, and the model does not determine how far it moves the reversal.

To look for the effect, measure the damping-like torque separately from the field-like one, at both polarities and below breakdown. In a nearly symmetric junction described by this model, with $\langle P_L\rangle$ positive at low bias as in the example, the polarity to examine is the one that sends electrons from the free layer into the fixed layer. If $\langle P_L\rangle$ is already negative at low bias, the same mechanism points to the opposite polarity, where the window lies below the Fermi level of $L$. Whether a reversal occurs there below breakdown depends on the bands and on the shape of the barrier. A sign change of the torque does not by itself establish switching, which also depends on damping, anisotropy and the field-like torque.

## Numbers as computed

```
barrier: 1.2 nm, 1.0 eV, mass 0.4 m
Fermi energy majority, minority: 4.5, 0.7 eV
V (V) | Q_P, Q_AP, torque/sin, J_P, J_AP (all 1e3 A/cm^2)
-0.8 | -639.5, -846.2, 103.4, -2634, -2598
-0.6 | -456.8, -424.5, -16.17, -1700, -1641
-0.4 | -290.9, -172, -59.46, -1018, -966.2
-0.2 | -141.3, -40.6, -50.36, -476.6, -447.7
+0.2 | 141.3, -40.6, 90.97, 476.6, 447.7
+0.4 | 290.9, -172, 231.4, 1018, 966.2
+0.6 | 456.8, -424.5, 440.7, 1700, 1641
+0.8 | 639.5, -846.2, 742.8, 2634, 2598
reversal voltage: -0.6386 V
quadrature shift of it: 1.7e-14 V
Q_P, Q_AP there: -4.9135e+05, -4.9135e+05 A/cm^2
J++, J+- there: -1.1738e+06, -6.5347e+05 A/cm^2
J-+, J-- there: -1.1448e+06, -6.8241e+05 A/cm^2
0.1 V beyond: torque/sin 5.654e+04 A/cm^2
same torque: 1.861e-04 erg/cm^2
small-bias a1: 3.499e+05 A/(cm^2 V)
small-bias a2: 4.98e+05 A/(cm^2 V^2)
quadratic estimate -a1/a2: -0.703 V
low-bias magnetoresistance: 6.83 %
left polarization at E=0: 0.0737
left polarization at E=0.4 eV: -0.0768
its sign-change energy, formula: 0.1853 eV
its sign-change energy, scattering: 0.2406 eV
angle-law error / current, 1.2 nm: 2.52e-05
angle-law error / current, 1.8 nm: 5.37e-07
Reversal voltage with one neglected effect (nan: none to -1.5 V)
300 K: -0.6272 V
finite transparency, 90 degrees: -0.6385 V
image lowering 0.277 eV (permittivity 3.0): -0.362 V
screening length: 0.0741 nm (permittivity 9.0)
electrode voltage fraction 0.526: -0.753 V
barrier mass 0.3 m: -0.883 V
barrier mass 0.5 m: -0.447 V
field at reversal: 5.32 MV/cm
fraction of rough 10 MV/cm breakdown: 0.53
```
